# A, B and C Terms of Magnetic Circular Dichroism, Derived Twice: a program that tests the result

```python
"""
Magnetic circular dichroism (MCD), light and static field along one axis.
Result under test, first order in b = mu_B * B, for a transition A -> J:
  Delta(E) = b * [ A1 * (-f'(E-E0)) + (B0 + C0/kT) * f(E-E0) ]
Delta : (LCP - RCP) absorption cross section divided by 4 pi^2 alpha E
f     : normalized line profile;  E0 : zero-field transition energy
Z     : L + g S along the field, Zeeman energy b*Z, with g = 2
A1    : Zeeman shifts;  B0 : field mixing of levels;  C0 : populations
LCP is absorbed through mu_plus = (mu_x + i mu_y)/sqrt(2), RCP through its
adjoint.  The formulas are compared with full diagonalization in the field.
"""
import numpy as np
from scipy import constants as const

PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
ONE2 = np.eye(2)


def gauss(x, width):
    return np.exp(-x**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))


def minus_gauss_slope(x, width):
    return x / width**2 * gauss(x, width)


def group_levels(energies, tol):
    """Index lists of degenerate levels, in order of energy."""
    groups = [[0]]
    for i in range(1, len(energies)):
        if energies[i] - energies[i - 1] < tol:
            groups[-1].append(i)
        else:
            groups.append([i])
    return groups


def mcd_terms(h0, z, mux, muy, tol):
    """Perturbation formulas: list of (E0, D0, A1, B0, C0) per excited level."""
    en, vec = np.linalg.eigh(h0)
    zm = vec.conj().T @ z @ vec
    plus = vec.conj().T @ (mux + 1j * muy) @ vec / np.sqrt(2)
    levels = group_levels(en, tol)
    ground = levels[0]
    d = len(ground)
    e_ground = en[ground].mean()
    out_g = [k for k in range(len(en)) if k not in ground]
    result = []
    for exc in levels[1:]:
        e_exc = en[exc].mean()
        out_e = [k for k in range(len(en)) if k not in exc]
        d0 = a1 = b0 = c0 = 0.0
        for sign, op in ((1, plus), (-1, plus.conj().T)):
            t = op[np.ix_(exc, ground)]
            td = t.conj().T
            shift_exc = np.trace(td @ zm[np.ix_(exc, exc)] @ t).real
            shift_gr = np.trace(t @ zm[np.ix_(ground, ground)] @ td).real
            mix_g = zm[np.ix_(out_g, ground)] / (en[out_g] - e_ground)[:, None]
            mix_e = zm[np.ix_(exc, out_e)] / (en[out_e] - e_exc)[None, :]
            dt = -(op[np.ix_(exc, out_g)] @ mix_g
                   + mix_e @ op[np.ix_(out_e, ground)])
            d0 += np.trace(td @ t).real / (2 * d)
            a1 += sign * (shift_exc - shift_gr) / d
            c0 -= sign * shift_gr / d
            b0 += sign * 2 * np.trace(td @ dt).real / d
        result.append((e_exc - e_ground, d0, a1, b0, c0))
    return result


def first_order_spectrum(grid, terms, b, kt, width):
    total = np.zeros_like(grid)
    for e0, _, a1, b0, c0 in terms:
        total += b * (a1 * minus_gauss_slope(grid - e0, width)
                      + (b0 + c0 / kt) * gauss(grid - e0, width))
    return total


def exact_sticks(h0, z, mux, muy, b, kt, emin):
    """Full diagonalization in the field: positions and LCP-RCP strengths."""
    en, vec = np.linalg.eigh(h0 + b * z)
    pop = np.exp(-(en - en[0]) / kt)
    pop /= pop.sum()
    plus = vec.conj().T @ (mux + 1j * muy) @ vec / np.sqrt(2)
    diff = (abs(plus)**2 - abs(plus.conj().T)**2) * pop[None, :]
    pos = en[:, None] - en[None, :]
    keep = pos > emin
    return pos[keep], diff[keep]


def exact_spectrum(grid, h0, z, mux, muy, b, kt, emin, width):
    pos, diff = exact_sticks(h0, z, mux, muy, b, kt, emin)
    return gauss(grid[:, None] - pos[None, :], width) @ diff


# ---- Test: handedness and cross-section prefactor from time propagation ----
alpha = const.fine_structure
amp, t_end, dt, dw = 1e-4, 200.0, 0.05, 0.01
freq = 1.0 + dw * np.arange(-50, 51)      # atomic units, resonance at 1


def drive_rate(t, c):
    """s, px, py amplitudes (interaction picture) in a left circular field."""
    ex = amp / np.sqrt(2) * np.cos(freq * t)
    ey = amp / np.sqrt(2) * np.sin(freq * t)
    ph = np.exp(1j * t)
    return -1j * np.array([np.conj(ph) * (ex * c[1] + ey * c[2]),
                           ph * ex * c[0], ph * ey * c[0]])


c = np.zeros((3, len(freq)), complex)
c[0] = 1
for step in range(int(round(t_end / dt))):
    t = step * dt
    k1 = drive_rate(t, c)
    k2 = drive_rate(t + dt / 2, c + dt / 2 * k1)
    k3 = drive_rate(t + dt / 2, c + dt / 2 * k2)
    k4 = drive_rate(t + dt, c + dt * k3)
    c = c + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
p_up = abs((c[1] - 1j * c[2]) / np.sqrt(2))**2     # orbital with M = +1
p_down = abs((c[1] + 1j * c[2]) / np.sqrt(2))**2   # orbital with M = -1
intensity = amp**2 / (8 * np.pi * alpha)
area_numeric = p_up.sum() * dw / (t_end * intensity)
area_formula = 4 * np.pi**2 * alpha
# the finite frequency window cuts off about 0.6 % of the line
assert abs(area_numeric / area_formula - 1) < 0.015
assert p_down.sum() < 2e-3 * p_up.sum()

# ---- Test: random time-reversal-symmetric model with Kramers doublets ----
rng = np.random.default_rng(7)
n_orb = 4


def rand_sym(scale):
    m = rng.normal(size=(n_orb, n_orb)) * scale
    return (m + m.T) / 2


def rand_odd(scale):
    m = rng.normal(size=(n_orb, n_orb)) * scale
    return 1j * (m - m.T) / 2


h_orb = np.diag([0.0, 1.0, 1.6, 2.3]) + rand_sym(0.08)
l_orb = [rand_odd(0.8) for _ in range(3)]
mu_orb = [rand_sym(1.0) for _ in range(3)]
h_kr = np.kron(h_orb, ONE2) + sum(np.kron(rand_odd(0.2), s) for s in PAULI)
z_kr = [np.kron(l_orb[k], ONE2) + np.kron(np.eye(n_orb), PAULI[k])
        for k in range(3)]
mu_kr = [np.kron(m, ONE2) for m in mu_orb]
kt_r, width_r, emin_r = 0.03, 0.05, 0.4
grid_r = np.linspace(0.5, 3.2, 541)


def along(direction, z_list, mu_list):
    """Operators for field and light along a given direction."""
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    helper = np.eye(3)[np.argmin(abs(n))]
    e1 = np.cross(helper, n)
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(n, e1)
    return (np.einsum('k,kij->ij', n, np.array(z_list)),
            np.einsum('k,kij->ij', e1, np.array(mu_list)),
            np.einsum('k,kij->ij', e2, np.array(mu_list)))


ops = along((1, 2, 2), z_kr, mu_kr)
terms_r = mcd_terms(h_kr, *ops, 1e-8)
assert len(terms_r) == 3
deviation = []
for b_r in (5e-4, 1e-3):
    ex_r = exact_spectrum(grid_r, h_kr, *ops, b_r, kt_r, emin_r, width_r)
    fo_r = first_order_spectrum(grid_r, terms_r, b_r, kt_r, width_r)
    deviation.append(abs(ex_r - fo_r).max())
    assert deviation[-1] < 0.01 * abs(ex_r).max()
cubic_ratio = deviation[1] / deviation[0]
assert 7.7 < cubic_ratio < 8.3            # remainder is of third order in B
zero_field = exact_spectrum(grid_r, h_kr, *ops, 0.0, kt_r, emin_r, width_r)
assert abs(zero_field).max() < 1e-10
reverse = exact_spectrum(grid_r, h_kr, *ops, -1e-3, kt_r, emin_r, width_r)
assert abs(reverse + ex_r).max() < 1e-9 * abs(ex_r).max()

# ---- Test: orientation average equals the mean over three axes ----
b_r = 1e-4
nodes, weights = np.polynomial.legendre.leggauss(4)
avg_exact = np.zeros_like(grid_r)
for u, w in zip(nodes, weights):
    for phi in 2 * np.pi * np.arange(8) / 8:
        s = np.sqrt(1 - u * u)
        o = along((s * np.cos(phi), s * np.sin(phi), u), z_kr, mu_kr)
        avg_exact += w / 16 * exact_spectrum(grid_r, h_kr, *o, b_r, kt_r,
                                             emin_r, width_r)
axes = [first_order_spectrum(grid_r, mcd_terms(h_kr, *along(ax, z_kr, mu_kr),
                                               1e-8), b_r, kt_r, width_r)
        for ax in np.eye(3)]
avg_formula = sum(axes) / 3
orient_err = abs(avg_exact - avg_formula).max() / abs(avg_exact).max()
assert orient_err < 3e-4
assert abs(axes[2] - avg_formula).max() > 0.01 * abs(avg_formula).max()

# ---- Test: nondegenerate levels (no spin) give B terms only ----
ops0 = along((1, 2, 2), l_orb, mu_orb)
terms0 = mcd_terms(h_orb, *ops0, 1e-8)
assert max(abs(t[2]) + abs(t[4]) for t in terms0) < 1e-12
cold = exact_spectrum(grid_r, h_orb, *ops0, b_r, 0.030, emin_r, width_r)
warm = exact_spectrum(grid_r, h_orb, *ops0, b_r, 0.045, emin_r, width_r)
only_b = sum(b_r * t[3] * gauss(grid_r - t[0], width_r) for t in terms0)
assert abs(cold - warm).max() < 1e-5 * abs(cold).max()
assert abs(cold - only_b).max() < 1e-5 * abs(cold).max()

# ---- Worked example: one electron, s -> p with spin-orbit coupling ----
per_cm = const.h * const.c * 100
mu_b = const.physical_constants['Bohr magneton'][0] / per_cm   # cm^-1 / T
k_b = const.k / per_cm                                         # cm^-1 / K
centre, zeta, width, field, rho = 20000.0, 400.0, 50.0, 1.0, 1.0
b = mu_b * field

l_sp = np.zeros((3, 4, 4), complex)       # orbital order: s, px, py, pz
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    l_sp[i, 1 + j, 1 + k] = -1j
    l_sp[i, 1 + k, 1 + j] = 1j
mu_sp = np.zeros((3, 4, 4))
for i in range(3):
    mu_sp[i, 0, 1 + i] = mu_sp[i, 1 + i, 0] = -rho
z_at = np.kron(l_sp[2], ONE2) + np.kron(np.eye(4), PAULI[2])
mux_at, muy_at = np.kron(mu_sp[0], ONE2), np.kron(mu_sp[1], ONE2)
ops_at = (z_at, mux_at, muy_at)


def atom_h(so):
    return (centre * np.kron(np.diag([0, 1, 1, 1]), ONE2)
            + so * sum(np.kron(l_sp[k], PAULI[k] / 2) for k in range(3)))


h_at = atom_h(zeta)
terms = mcd_terms(h_at, *ops_at, 1e-3)
closed = [(1 / 3, 8 / 9, 8 / (27 * zeta), 2 / 3),
          (2 / 3, 14 / 9, -8 / (27 * zeta), -2 / 3)]
for got, want in zip(terms, closed):
    assert np.allclose(got[1:], np.array(want) * rho**2, rtol=1e-8, atol=0)


def moments(e0, b_small, kt):
    """Area and first moment of one band from exact diagonalization."""
    pos, diff = exact_sticks(h_at, *ops_at, b_small, kt, 1000.0)
    near = abs(pos - e0) < 100
    return diff[near].sum(), (diff[near] * (pos[near] - e0)).sum()


from_moments = []
b_small, kt1, kt2 = 0.01, k_b * 300, k_b * 600
for e0, _, a1, b0, c0 in terms:
    area1, first1 = moments(e0, b_small, kt1)
    area2, _ = moments(e0, b_small, kt2)
    c_num = (area1 - area2) / b_small / (1 / kt1 - 1 / kt2)
    b_num = area1 / b_small - c_num / kt1
    a_num = first1 / b_small
    assert np.allclose([a_num, b_num, c_num], [a1, b0, c0], rtol=1e-4, atol=0)
    from_moments.append((a_num, b_num, c_num))

# saturation of the population term at low temperature
kt_low = k_b * 2.0
area_low, _ = moments(terms[0][0], b, kt_low)
area_tanh = terms[0][4] * np.tanh(b / kt_low) + terms[0][3] * b
area_linear = b * (terms[0][3] + terms[0][4] / kt_low)
assert abs(area_low / area_tanh - 1) < 1e-4

# total first moment about the centre, and its A, B and C shares
kt_room = k_b * 300
pos, diff = exact_sticks(h_at, *ops_at, b_small, kt_room, 1000.0)
total_first = (diff * (pos - centre)).sum() / b_small
share_a = sum(t[2] for t in terms)
share_b = sum(t[3] * (t[0] - centre) for t in terms)
share_c = sum(t[4] * (t[0] - centre) for t in terms) / kt_room
assert abs(total_first - (2 - zeta / kt_room) * rho**2) < 1e-5
assert abs(share_a + share_b + share_c - total_first) < 1e-5

# unresolved splitting: the whole signal becomes one derivative curve
small_so = 2.0
grid = np.linspace(centre - 700, centre + 500, 2401)
merged = exact_spectrum(grid, atom_h(small_so), *ops_at, 0.1, kt_room,
                        1000.0, width)
one_curve = (0.1 * (2 - small_so / kt_room) * rho**2
             * minus_gauss_slope(grid - centre, width))
merge_err = abs(merged - one_curve).max() / abs(merged).max()
assert merge_err < 5e-3

print("MODEL: s -> p, one electron, g = 2")
print(f"centre = {centre:.0f} cm^-1, zeta = {zeta:.0f} cm^-1")
print(f"Gaussian standard deviation = {width:.0f} cm^-1")
print(f"B = {field:.1f} T, dipole integral rho = {rho:.1f} a.u.")
print(f"mu_B*B = {b:.5f} cm^-1")
for temp in (2, 10, 300):
    print(f"kT at {temp} K = {k_b * temp:.4f} cm^-1")
for name, t, m in zip(("P1/2", "P3/2"), terms, from_moments):
    print(f"{name}: E0 = {t[0]:.1f} cm^-1, D0 = {t[1]:.5f} a.u.")
    print(f"{name}: A1 = {t[2]:.5f} a.u., C0 = {t[4]:.5f} a.u.")
    print(f"{name}: B0 = {t[3]:.4e} a.u./cm^-1")
    print(f"{name} exact moments: A1 = {m[0]:.5f}, C0 = {m[2]:.5f} a.u.")
    print(f"{name} exact moments: B0 = {m[1]:.4e} a.u./cm^-1")
e0, d0, a1, b0, c0 = terms[0]
peak = 4 * np.pi**2 * alpha * e0 * d0 * gauss(0, width)
print(f"P1/2 zero-field peak cross section = {peak:.3f} a0^2")
print("P1/2 parts of Delta / (D0 f(0)), dimensionless:")
print(f"A part, extremum = {a1 * b * np.exp(-0.5) / (width * d0):.3e}")
print(f"B part, centre = {b0 * b / d0:.3e}")
for temp in (2, 10, 300):
    print(f"C part, centre, {temp} K = {c0 * b / (k_b * temp * d0):.3e}")
band = abs(grid - e0) < 250
for temp in (2, 10, 300):
    kt = k_b * temp
    ex = exact_spectrum(grid, h_at, *ops_at, b, kt, 1000.0, width)
    fo = first_order_spectrum(grid, terms, b, kt, width)
    err = abs(ex - fo).max() / abs(ex).max()
    if temp >= 10:
        assert err < 5e-3
    rel = ex[band] / (d0 * gauss(0, width))
    x = grid[band] - e0
    hi, lo = rel.argmax(), rel.argmin()
    print(f"{temp} K exact P1/2 max = {rel[hi]:.3e} at {x[hi]:+.1f} cm^-1")
    if temp == 300:
        print(f"{temp} K exact P1/2 min = {rel[lo]:.3e} at {x[lo]:+.1f} cm^-1")
    print(f"{temp} K first-order error / exact max = {100 * err:.3f} %")
print(f"2 K P1/2 area: exact {area_low:.5f} a.u.")
print(f"2 K P1/2 area: tanh {area_tanh:.5f}, linear {area_linear:.5f} a.u.")
print(f"First-moment shares: A {share_a:.5f}, B {share_b:.5f} a.u.")
print(f"First-moment share C at 300 K = {share_c:.5f} a.u.")
print(f"Exact total first moment / b, 300 K = {total_first:.5f} a.u.")
print(f"Merged bands, zeta = {small_so:.0f} cm^-1: error {100*merge_err:.3f} %")
print(f"Random model: remainder ratio on doubling B = {cubic_ratio:.3f}")
print(f"Random model: orientation-average error = {orient_err:.1e}")
print(f"Driven atom: area/formula = {area_numeric / area_formula:.4f}")
print(f"Driven atom: wrong-hand share = {p_down.sum() / p_up.sum():.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
MODEL: s -> p, one electron, g = 2
centre = 20000 cm^-1, zeta = 400 cm^-1
Gaussian standard deviation = 50 cm^-1
B = 1.0 T, dipole integral rho = 1.0 a.u.
mu_B*B = 0.46686 cm^-1
kT at 2 K = 1.3901 cm^-1
kT at 10 K = 6.9503 cm^-1
kT at 300 K = 208.5104 cm^-1
P1/2: E0 = 19600.0 cm^-1, D0 = 0.33333 a.u.
P1/2: A1 = 0.88889 a.u., C0 = 0.66667 a.u.
P1/2: B0 = 7.4074e-04 a.u./cm^-1
P1/2 exact moments: A1 = 0.88889, C0 = 0.66667 a.u.
P1/2 exact moments: B0 = 7.4074e-04 a.u./cm^-1
P3/2: E0 = 20200.0 cm^-1, D0 = 0.66667 a.u.
P3/2: A1 = 1.55556 a.u., C0 = -0.66667 a.u.
P3/2: B0 = -7.4074e-04 a.u./cm^-1
P3/2 exact moments: A1 = 1.55556, C0 = -0.66667 a.u.
P3/2 exact moments: B0 = -7.4074e-04 a.u./cm^-1
P1/2 zero-field peak cross section = 15.018 a0^2
P1/2 parts of Delta / (D0 f(0)), dimensionless:
A part, extremum = 1.510e-02
B part, centre = 1.037e-03
C part, centre, 2 K = 6.717e-01
C part, centre, 10 K = 1.343e-01
C part, centre, 300 K = 4.478e-03
2 K exact P1/2 max = 6.490e-01 at +2.0 cm^-1
2 K first-order error / exact max = 3.725 %
10 K exact P1/2 max = 1.374e-01 at +9.0 cm^-1
10 K first-order error / exact max = 0.150 %
300 K exact P1/2 max = 1.862e-02 at +45.0 cm^-1
300 K exact P1/2 min = -1.195e-02 at -56.0 cm^-1
300 K first-order error / exact max = 0.005 %
2 K P1/2 area: exact 0.21619 a.u.
2 K P1/2 area: tanh 0.21619, linear 0.22425 a.u.
First-moment shares: A 2.44444, B -0.44444 a.u.
First-moment share C at 300 K = -1.91837 a.u.
Exact total first moment / b, 300 K = 0.08163 a.u.
Merged bands, zeta = 2 cm^-1: error 0.110 %
Random model: remainder ratio on doubling B = 7.996
Random model: orientation-average error = 7.7e-06
Driven atom: area/formula = 0.9936
Driven atom: wrong-hand share = 4.3e-04
ALL CHECKS PASSED
```
